Determinant Lyddane-Sachs-Teller relation for the monoclinic plane of beta-Ga2O3

## Part 1. From coupled oscillators to the determinant relation

A device simulation of beta-Ga2O3 needs a static permittivity, and this may have to be obtained from a list of infrared phonon frequencies. The decision is which frequencies enter the Lyddane-Sachs-Teller product, and which permittivity the product returns. For a single polarization axis, the ratio of static to high-frequency permittivity is the product of the squared longitudinal-to-transverse frequency ratios. In the a-c plane of a monoclinic crystal the phonon dipoles point in several directions, and no pair of fixed axes diagonalizes the dielectric tensor at every frequency. A relation that needs no choice of direction concerns the determinant of the in-plane tensor:

det ε(0) / det ε∞ = Π_l (ω_LO,l / ω_TO,l)². (1)

The frequencies ω_TO are the poles of the tensor ε(ω), and the frequencies ω_LO are the zeros of its determinant. The product therefore returns one number, a determinant. It does not return the permittivity along a chosen axis. That needs further information, which is treated in Part 2.

### The model and its conventions

Beta-Ga2O3 has a twofold axis along b. A half turn about b reverses both in-plane components of a vector and leaves its b component unchanged. A dielectric element that connects b to an in-plane axis would change sign under this operation, yet the crystal is unchanged, so the element is zero. The tensor splits into a scalar along b and a symmetric 2×2 block in the a-c plane. Four infrared-active phonons, of symmetry Au, have dipoles along b and obey the ordinary scalar relation. Eight, of symmetry Bu, have dipoles in the plane, at angles that symmetry does not fix. The rest of this text treats these eight, with N = 8.

The axes x and y are Cartesian axes in the a-c plane, and angles are counted from x towards y. The tensors are relative permittivities. Frequencies are given as wavenumbers in cm⁻¹; a common conversion factor cancels from every frequency ratio. The phonons are harmonic and at first undamped, the crystal has no free carriers, and the wavelength is long on the scale of the lattice. The electronic tensor ε∞ is real, symmetric and positive, and is taken as constant over the phonon range.

Let u_j be the mass-weighted amplitude of mode j per square root of volume, and z_j the in-plane vector that couples it to the macroscopic field E. The potential energy density is

U = ½ Σ_j ω_TO,j² u_j² − Σ_j u_j z_j·E − ½ ε₀ E·(ε∞ − 1)·E.

The force on u_j is −∂U/∂u_j, and the polarization is P = −∂U/∂E:

ü_j = −ω_TO,j² u_j + z_j·E,

P = Σ_j z_j u_j + ε₀(ε∞ − 1)E.

The same vector z_j appears in both equations because both follow from one energy. The substitutions u_j = √ε₀ Q_j and z_j = √ε₀ s_j remove the vacuum permittivity. In the first equation each term contains √ε₀, which cancels. In the second, z_j u_j = ε₀ s_j Q_j. With D = ε₀E + P the equations become

Q̈_j = −ω_TO,j² Q_j + s_j·E, (2)

D/ε₀ = ε∞E + Σ_j s_j Q_j. (3)

The vector s_j has the dimension of a frequency. Its length is called the strength of the mode, and its direction is the direction of the dipole.

For a time factor exp(−iωt), the second derivative gives −ω²Q_j, and equation (2) yields

Q_j = s_j·E / (ω_TO,j² − ω²).

Insertion into equation (3) gives D/ε₀ = ε(ω)E with

ε(ω) = ε∞ + Σ_j s_j s_jᵀ / (ω_TO,j² − ω²). (4)

Here s_j is a column, and s_j s_jᵀ is the 2×2 matrix with elements s_jx², s_jx s_jy and s_jy². At ω = 0 each mode adds a positive contribution. Static here means far below the phonon frequencies. The crystal structure has a center of inversion, so there is no linear piezoelectric response, and the permittivities at fixed strain and at fixed stress agree to linear order.

### Why a transverse mode gives a simple pole

A determinant of a 2×2 matrix contains products of two elements, and each element of equation (4) has a pole at ω_TO,j. A double pole might therefore be expected. To see what happens, isolate one mode, write t = 1/(ω_TO,j² − ω²), and collect everything else in a symmetric matrix B that is smooth near the pole. Then

det(B + t s sᵀ) = (B_xx + t s_x²)(B_yy + t s_y²) − (B_xy + t s_x s_y)².

Multiplying out gives

det B + t(s_x² B_yy + s_y² B_xx − 2 s_x s_y B_xy) + t²(s_x² s_y² − s_x² s_y²).

The last bracket is zero. One mode polarizes the crystal along one line, so its contribution has rank one and its own determinant vanishes. The pole of det ε is therefore simple. If the middle bracket also vanishes at the pole, a zero has met the pole and the two cancel.

Two modes at the same frequency with strengths s and r behave differently. Their joint contribution has the determinant

t²[(s_x² + r_x²)(s_y² + r_y²) − (s_x s_y + r_x r_y)²] = t²(s_x r_y − s_y r_x)²,

which is nonzero when the dipoles are not parallel. The pole is then double, and the frequency must be counted twice in equation (1).

The distinction can be seen in the model defined below. When the distance above the pole at 430 cm⁻¹ is reduced from 0.01 to 0.001 cm⁻¹, the magnitude of the determinant grows by a factor of 9.99. If a second mode of strength 700 cm⁻¹ at 110° is placed at the same frequency, the factor is 100.0.

### Free oscillation at zero displacement field

A zero of det ε(ω) means that a nonzero field E exists with ε(ω)E = 0, hence with D = 0. The zeros are therefore the frequencies at which the crystal can oscillate while the in-plane displacement field vanishes. This statement turns the search for zeros into an eigenvalue problem.

Collect the columns s_j in a 2×N matrix S, the amplitudes in a column Q, and the squares ω_TO,j² in a diagonal matrix W. With D = 0, equation (3) reads ε∞E + SQ = 0, so

E = −ε∞⁻¹SQ. (5)

In matrix form equation (2) is Q̈ = −WQ + SᵀE. Inserting equation (5) gives

Q̈ = −LQ, L = W + Sᵀε∞⁻¹S. (6)

The second term of L is the restoring force of the depolarizing field. It has a plus sign because that field opposes the polarization that creates it. For any real Q the product QᵀSᵀε∞⁻¹SQ is the quadratic form of ε∞⁻¹ taken on the vector SQ, and it cannot be negative since ε∞ is positive. If all ω_TO are nonzero, L is therefore a real symmetric matrix with N positive eigenvalues. Their square roots are N real frequencies ω_LO.

It remains to show that these frequencies, with their multiplicities, account for the whole determinant. Put A = W − ω², with ω² multiplying the unit matrix, and consider the square matrix of size N + 2

M = [ ε∞, S ; −Sᵀ, A ],

where the semicolon separates block rows. It is the coefficient matrix of the two equations ε∞E + SQ = 0 and −SᵀE + AQ = 0. Adding multiples of one block row to another leaves a determinant unchanged, and this can be done in two ways.

First, subtract SA⁻¹ times the second block row from the first. The upper right block becomes S − SA⁻¹A = 0, and the upper left block becomes ε∞ + SA⁻¹Sᵀ. This is ε(ω), since A⁻¹ is diagonal with elements 1/(ω_TO,j² − ω²). The matrix is now block triangular, so

det M = det ε(ω) · det A.

Second, start again from M and add Sᵀε∞⁻¹ times the first block row to the second. The lower left block becomes −Sᵀ + Sᵀ = 0, and the lower right block becomes A + Sᵀε∞⁻¹S = L − ω². Hence

det M = det ε∞ · det(L − ω²).

Equating the two results and writing each determinant of size N as a product over eigenvalues gives

det ε(ω) = det ε∞ · Π_l (ω_LO,l² − ω²) / Π_j (ω_TO,j² − ω²). (7)

The first elimination requires ω to differ from every ω_TO. Both sides of equation (7) are rational functions of ω, so the identity extends to the poles as an equality of such functions. Setting ω = 0 and dividing by det ε∞ gives equation (1).

### Special cases and limits

For a single mode, L is one number, ω_TO² + sᵀε∞⁻¹s, and the relation becomes

det ε(0) / det ε∞ = 1 + sᵀε∞⁻¹s / ω_TO².

There is one zero, although the field has two components, because one oscillator supplies one degree of freedom.

If ε∞ is diagonal and each dipole lies along x or y, the term Sᵀε∞⁻¹S does not connect the two groups of modes. The matrix L separates into two blocks, and equation (1) becomes the product of two scalar relations. This is the orthorhombic case. Here the zeros can be assigned to axes, which is in general impossible in the monoclinic plane.

An inert mode has s_j = 0. Its row of L contains the single element ω_TO,j², so the same frequency occurs as a pole and as a zero and drops out of the ratio. A weak mode, with B again denoting the tensor of all other contributions, has its zero where 1 + sᵀB⁻¹s/(ω_TO² − ω²) = 0. This gives

ω_LO² − ω_TO² = sᵀB(ω_LO)⁻¹s.

The splitting is small when the strength is small and B is not close to singular. The other phonons enter through B together with the electrons: those with transverse frequencies above ω_LO add a positive term to B, and those below add a negative one. If B has a negative eigenvalue, the splitting can be negative.

The relation does not depend on how the plane is described. A change of basis with matrix T replaces every tensor by TεTᵀ and multiplies each determinant by (det T)². The factor cancels from the ratio, so components on the oblique a and c axes may be used if both tensors are given in the same basis. If a transverse frequency goes to zero, as at a ferroelectric instability, the relation continues to hold, and both sides diverge as 1/ω_TO² of the soft mode, provided its strength stays finite.

### Worked example: eight modes

The example uses round parameters in the rough regime of beta-Ga2O3. The transverse frequencies are rough typical values. The strengths and angles are chosen and not fitted to a spectrum, and x is not tied to a crystal axis. The electronic tensor has the elements 3.80 (xx), −0.10 (xy) and 3.70 (yy). Frequencies and strengths are in cm⁻¹ and angles in degrees. The zeros were located by following the sign of the determinant of equation (4) in frequency, with the poles multiplied away, and by refining each sign change.

| TO | strength | dipole | LO | field |
|---|---|---|---|---|
| 210 | 100 | 60 | 212.3 | 72 |
| 260 | 350 | 160 | 269.4 | 124 |
| 280 | 450 | 20 | 310.7 | 39 |
| 360 | 700 | 145 | 419.2 | 116 |
| 430 | 700 | 20 | 548.1 | 13 |
| 570 | 800 | 105 | 699.3 | 93 |
| 690 | 700 | 5 | 773.1 | 102 |
| 740 | 300 | 50 | 865.2 | 2 |

The last column is the direction of the field E at each zero, from equation (5). Entries in one row are matched by rank in frequency. This is a bookkeeping choice, since the product does not depend on the pairing.

The static tensor follows from equation (4) at ω = 0. A mode of strength s and angle θ adds (s cos θ/ω_TO)² to the xx element. In the order of the table,

ε_xx(0) = 3.80 + 0.057 + 1.600 + 2.281 + 2.537 + 2.340 + 0.132 + 1.021 + 0.068 = 13.84.

With sin θ in place of cos θ, the yy element is

ε_yy(0) = 3.70 + 0.170 + 0.212 + 0.302 + 1.244 + 0.310 + 1.838 + 0.008 + 0.096 = 7.88.

The xy contributions, s² sin θ cos θ/ω_TO², have both signs. Together with the electronic part they give ε_xy(0) = −1.00. The two determinants are

det ε∞ = 3.80 × 3.70 − 0.10² = 14.05,

det ε(0) = 13.836 × 7.880 − 1.001² = 108.0.

Their ratio is 7.69. The squared frequency ratios give, row by row,

1.022 × 1.074 × 1.231 × 1.356 × 1.625 × 1.505 × 1.255 × 1.367 = 7.69.

The highest zero, 865.2 cm⁻¹, corresponds to 107.3 meV.

When oscillator parameters are available, the eigenvalues of L are the convenient way to obtain the zeros. No starting guesses are needed, and closely spaced zeros cannot be missed by a coarse frequency grid. When a spectrum has been analyzed directly in terms of zeros and poles, equation (1) needs no strengths or angles. It does need every zero and every pole, and also det ε∞ if the static determinant itself is wanted.

## Part 2. Directions, ordering, losses, carriers and use

Part 1 treated N = 8 phonons with dipoles in the a-c plane. Their strength vectors s_j form the columns of S, and W is the diagonal matrix of the squared transverse frequencies. The results used here are

ε(ω) = ε∞ + S(W − ω²)⁻¹Sᵀ,

L = W + Sᵀε∞⁻¹S, with eigenvalues ω_LO,l²,

det ε(ω) = det ε∞ Π_l(ω_LO,l² − ω²)/Π_j(ω_TO,j² − ω²).

The example has static elements 13.84 (xx), −1.00 (xy) and 7.88 (yy), and electronic elements 3.80, −0.10 and 3.70. The determinants are 108.0 and 14.05, with the ratio 7.69.

### Longitudinal modes in a given direction

Consider a wave with in-plane direction q̂, whose wavevector is much larger than ω/c but small on the scale of the reciprocal lattice. Its field is electrostatic and parallel to q̂, so E = E q̂. The absence of free charge requires q̂·D = 0. The component of D perpendicular to q̂ need not vanish. The frequency condition is therefore the scalar equation

q̂·ε(ω)·q̂ = 0, (8)

which is weaker than ε(ω)E = 0. A determinant zero satisfies it when q̂ lies along the null vector n of ε(ω_LO). The determinant zeros are thus true longitudinal frequencies, but each belongs to its own direction of propagation. In the example these directions are the field angles of Part 1, such as 2° for 865.2 cm⁻¹ and 102° for 773.1 cm⁻¹.

Write p = Sᵀq̂ for the projected strengths and e∞ = q̂·ε∞·q̂. The condition q̂·D = 0 gives E = −pᵀQ/e∞, and the equation of motion becomes Q̈ = −L_q Q with

L_q = W + ppᵀ/e∞.

The elimination of Part 1 can be repeated with one field component in place of two. It gives

q̂·ε(0)·q̂ / q̂·ε∞·q̂ = Π_l ω_L,l(q̂)² / Π_j ω_TO,j², (9)

where ω_L,l(q̂)² are the eigenvalues of L_q. This is the relation for the permittivity along one direction. Its longitudinal frequencies must all belong to that direction. The determinant zeros cannot replace them.

Three directions recover the whole static tensor. At 0° and 90° equation (9) gives ε_xx(0) and ε_yy(0). At 45° the quadratic form is

e₄₅ = ½(ε_xx + ε_yy) + ε_xy.

In the example the longitudinal frequencies at 45° give e₄₅ = 9.857, so

ε_xy(0) = 9.857 − ½(13.836 + 7.880) = −1.001,

in agreement with the direct sum.

It may be tempting to multiply the scalar ratios for two perpendicular axes. This drops the off-diagonal elements. For x and y it gives (13.836 × 7.880)/(3.80 × 3.70) = 7.75, which is 0.9 % above the true ratio. The error depends on the axes. For axes at 45° and 135° the static diagonal elements are 9.857 and 21.716 − 9.857 = 11.859, and the electronic ones are 3.65 and 3.85. The product is then 116.9/14.05 = 8.32, an error of 8 %. The determinant ratio has no such dependence.

### How the directional branches meet the determinant zeros

For any Q let v = SQ. The Cauchy-Schwarz inequality, applied to ε∞^½q̂ and ε∞^−½v, gives

(q̂·v)² ≤ (q̂·ε∞·q̂)(v·ε∞⁻¹·v).

Division by e∞ shows that QᵀL_qQ ≤ QᵀLQ. Ordered eigenvalues follow the same inequality, so the l-th directional frequency does not exceed the l-th determinant zero.

The branches are also stationary in angle at the null directions. Let F(θ,ω) = q̂·ε(ω)·q̂, and let q̂′ be the derivative of q̂ with respect to θ, a unit vector perpendicular to q̂. Then

∂F/∂θ = 2 q̂′·ε·q̂,

∂F/∂ω = 2ω Σ_j (q̂·s_j)²/(ω_TO,j² − ω²)².

Along a branch F = 0, so dω/dθ = −(∂F/∂θ)/(∂F/∂ω). The denominator is positive, because F could not vanish if all projections were zero. At a determinant zero εq̂ = 0, hence the slope is zero. Conversely, away from the poles, a stationary point has both q̂·ε·q̂ = 0 and q̂′·ε·q̂ = 0. Since q̂ and q̂′ span the plane, εq̂ = 0.

In the example a scan over angle in steps of 0.25° shows the highest branch running between 773.1 and 865.2 cm⁻¹. The whole branch lies above the last pole at 740 cm⁻¹, so its extremes must be determinant zeros. They are the two highest ones.

### Ordering of zeros and poles

For a single polarization axis, at most one transverse mode can await its longitudinal partner at any frequency. In the plane there can be two. To count them, use the symmetric matrix

[ ε∞, S ; Sᵀ, −A ], A = W − ω².

A symmetric block elimination, which acts equally on rows and columns, preserves the number of negative eigenvalues. Eliminating with ε∞ leaves the blocks ε∞ and −(L − ω²). The number of negative eigenvalues is then the number of zeros above ω. Eliminating with −A leaves −A and ε∞ + SA⁻¹Sᵀ = ε(ω). The number is then the number of poles above ω plus n₋, the number of negative eigenvalues of ε(ω). There are N zeros and N poles in all, so the numbers below ω obey

N_LO(ω) = N_TO(ω) − n₋(ω). (10)

Since n₋ is 0, 1 or 2, the ordered frequencies satisfy

ω_TO,j ≤ ω_LO,j ≤ ω_TO,j+2,

where the upper limit applies if mode j + 2 exists. A peak-picking routine that insists on alternating TO and LO frequencies can therefore reject a valid monoclinic spectrum.

The example has two intervals with n₋ = 2: from 690.0 to 699.3 cm⁻¹, and from 740.0 to 773.1 cm⁻¹. In each, a new pole appears before the previous zero has been reached. For light travelling along b with its field in the plane, the squared refractive indices are the eigenvalues of ε. When both are negative, neither polarization carries power into an undamped half-space, and all normally incident light is reflected. Damping lowers this reflectance.

### Damping

With a friction term γ_jQ̇_j in each equation of motion and the time factor exp(−iωt), the pole factor becomes ω_TO,j² − ω² − iγ_jω. Let Γ be the diagonal matrix of the γ_j. The elimination of Part 1 is unchanged and gives

det ε(ω) = det ε∞ det(L − iΓω − ω²)/Π_j(ω_TO,j² − ω² − iγ_jω).

At ω = 0 the friction drops out, so det ε(0) is unaffected at fixed W and S. The zeros are now complex. The numerator is a polynomial of degree 2N with leading coefficient (−1)^N and constant term det L. Its degree is even, so the product of its roots is (−1)^N det L. Because L and Γ are real, a root w is accompanied by −w*, where the star denotes complex conjugation. If no root is purely imaginary, there are N such pairs, and each contributes w(−w*) = −|w|². Hence

Π_l |ω_LO,l|² = det L.

Equation (1) of Part 1 holds with the moduli of the complex zeros. For overdamped modes, the modulus of the product of all 2N roots must be used instead.

The coefficient of ω^(2N−1) comes from the diagonal of the matrix and equals (−1)^N i Σ_jγ_j, so the roots sum to −iΣ_jγ_j. A pair sums to 2i Im w. With γ_LO = −2 Im ω_LO this gives

Σ_l γ_LO,l = Σ_j γ_j.

In table order the example takes γ = 2, 2, 5, 5, 10, 12, 8 and 10 cm⁻¹. A complex Newton search for the zeros gives longitudinal dampings that also add up to 54.0 cm⁻¹. Using the real parts of the zeros in place of the moduli, with the poles kept at ω_TO, lowers the ratio by 0.04 %. Using real parts for both zeros and poles raises it by 0.01 %.

### Free carriers

Carriers of density n and isotropic mass m, without scattering, add −ω_p²/ω² to both diagonal elements, with ω_p² = ne²/(ε₀m). They act as two further modes of zero transverse frequency, with strength vectors of length ω_p along x and y. There are now N + 2 zeros ω_c, and the two additional pole factors multiply to (−ω²)² = ω⁴:

det ε(ω) = det ε∞ Π_c(ω_c² − ω²)/[ω⁴ Π_j(ω_TO,j² − ω²)].

As ω → 0 the left side approaches ω_p⁴/ω⁴. Multiplication by ω⁴ gives

det ε∞ Π_c ω_c² / Π_j ω_TO,j² = ω_p⁴. (11)

The static determinant diverges, and the lattice relation cannot be applied to the coupled zeros. Suppose that the two lowest zeros, ω₁ and ω₂, are nevertheless discarded and the upper eight are used. By equation (11) the apparent ratio is ω_p⁴/(det ε∞ ω₁²ω₂²). For 10¹⁷ cm⁻³ and a rough mass of 0.28 electron masses, ω_p = 179.0 cm⁻¹, and the lowest zeros are 47.5 and 63.9 cm⁻¹. The apparent ratio is 7.92, which is 3 % too high. At 10¹⁸ cm⁻³ the values are 566, 140 and 184 cm⁻¹, and the error is 43 %.

These numbers describe carriers without scattering. For a mobility of roughly 100 cm²/Vs, the scattering rate e/(mμ) corresponds to a few hundred cm⁻¹, above the lowest zeros at both densities. With a constant rate of 333 cm⁻¹, which is the value for 100 cm²/Vs, the moduli of the upper eight zeros give errors of 2 % and 22 % in place of 3 % and 43 %. The sharp low zeros should not then be expected, and equation (11) no longer holds for real zeros. For a constant scattering rate it survives if Π_c ω_c² is replaced by the modulus of the product of all complex roots, because the constant term det L does not depend on friction. The carrier term should be fitted and removed before the lattice determinant is formed.

### Which permittivity the device needs

In a planar junction with uniform layers, the potential varies along the surface normal n̂ alone, so E is parallel to n̂. The normal displacement is ε₀(n̂·ε(0)·n̂)E, and the required value is the directional one from equation (9). In the example it is 13.84 for a normal along x and 7.88 along y. The square root of the determinant, 10.39, would make the capacitance at fixed depletion width 25 % too low in the first case and 32 % too high in the second. For a (010) wafer the normal is b, and the in-plane tensor does not enter.

The determinant itself governs a line charge λ per unit length along b. The potential obeys ∇·ε(0)∇φ = −λδ(r)/ε₀. With r = ε(0)^½ρ the operator becomes the ordinary Laplacian in ρ, and the delta function becomes δ(ρ)/√det ε(0). The solution, up to a constant, is

φ = −λ ln√(r·ε(0)⁻¹·r) / (2πε₀√det ε(0)).

### Accuracy and the real material

Independent errors of 1 cm⁻¹ in all sixteen frequencies give, to first order, a relative error of 2√(Σ1/ω_TO² + Σ1/ω_LO²), or 2.3 % of the ratio. If heating softens all transverse modes by a rough 1 % while S and ε∞ stay fixed, the ratio rises by 2.6 %. If all poles and zeros shift by the same fraction, it does not change. A single electronic resonance at a rough gap of 4.8 eV would change ε∞ by 0.04 % at the highest zero.

In real beta-Ga2O3 the static permittivities are roughly 10 to 13. The model's 13.84 and 7.88 are therefore more anisotropic than is typical, and its highest zero lies above the rough 800 cm⁻¹ of the material. The example shows how the relation works and does not supply permittivities for a device. The assumption that conducting layers break is the absence of carriers. In the model this moves the apparent ratio by 3 % at 10¹⁷ cm⁻³ and by 43 % at 10¹⁸ cm⁻³ if scattering is ignored. With the scattering rate of a mobility of 100 cm²/Vs the shifts are 2 % and 22 %, and they fall further at lower mobility.
